# Does Perpendicular Spin-Flop Coupling Cause Exchange Bias? A Referee's Comment: test program

```python
"""
Result under test: an ideal compensated antiferromagnetic (AFM) interface gives
a ferromagnet (FM) a uniaxial energy, -kappa*sin(theta)^2, and no loop shift,
for small canting, a Neel vector held near its easy axis, and an AFM state that
is a single-valued function of the FM direction and the field.
theta is the angle between the FM direction m and the AFM easy axis n.
Energy per cell of two interface spins s1, s2 (unit vectors):
  J_A s1.s2 - J_I m.(s1+s2) - K_A[(s1.n)^2+(s2.n)^2] + FM anisotropy + Zeeman
kappa = J_I^2/(2(J_A+K_A)); K = 2 K_A holds the Neel vector l=(s1-s2)/2 on n.
Energies are in meV per cell, fields in tesla inside the program.
Loops are followed by local minimisation of all spin angles, with no use of
the reduced energy. Controls that break sublattice interchange must shift.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize

meV = 1e-3 * const.e
mu_B = const.physical_constants["Bohr magneton"][0] / meV

# Chosen round parameters
J_A, J_I, K_A, K_F = 80.0, 4.0, 1.5, 0.001
cell_area = 0.14                    # nm^2
fm_thickness, M_s = 5.0, 8.0e5      # nm, A/m
layers, spacing = 30, 0.2           # AFM film, nm
J_layer = 20.0                      # interlayer bond, meV
k_layer = K_A / layers              # anisotropy of one AFM spin
afm_moment = 3.0                    # Bohr magnetons
temperature = 300.0
mu = M_s * fm_thickness * 1e-9 * cell_area * 1e-18 / meV   # meV/T
K = 2 * K_A
kappa = J_I**2 / (2 * (J_A + K_A))


class Spins:
    """Planar spins; index 0 is the FM, then AFM pairs, layer by layer."""

    def __init__(self, n_layers=1, coupling=J_I, k_afm=K_A, k_fm=K_F,
                 fm_axis=np.pi / 2, delta=0.0, dm=0.0, afm_mu=0.0):
        size = 1 + 2 * n_layers
        self.W = np.zeros((size, size))
        self.A = np.zeros((size, size))
        self.bond(0, 1, -(coupling + delta / 2))
        self.bond(0, 2, -(coupling - delta / 2))
        for j in range(n_layers):
            a, b = 1 + 2 * j, 2 + 2 * j
            self.bond(a, b, J_A)
            if j + 1 < n_layers:
                self.bond(a, b + 2, J_layer)
                self.bond(b, a + 2, J_layer)
        self.A[1, 2], self.A[2, 1] = dm, -dm
        self.k = np.full(size, k_afm)
        self.k[0] = k_fm
        self.axis = np.zeros(size)
        self.axis[0] = fm_axis
        self.moment = np.full(size, afm_mu)
        self.moment[0] = mu
        self.start = np.array([0.0] + [0.0, np.pi] * n_layers)

    def bond(self, i, j, strength):
        self.W[i, j] = self.W[j, i] = strength

    def energy(self, phi, B=0.0, beta=0.0):
        d = phi[:, None] - phi[None, :]
        pair = 0.5 * np.sum(self.W * np.cos(d) - self.A * np.sin(d))
        return (pair - np.sum(self.k * np.cos(phi - self.axis)**2)
                - B * np.sum(self.moment * np.cos(phi - beta)))

    def relax(self, phi, B=0.0, beta=0.0, free=None):
        """Damped Newton descent to the nearest local minimum."""
        phi = phi.copy()
        free = np.arange(len(phi)) if free is None else np.asarray(free)
        for _ in range(2000):
            d = phi[:, None] - phi[None, :]
            c, s = np.cos(d), np.sin(d)
            P = self.W * c - self.A * s
            x = 2 * (phi - self.axis)
            g = (-(self.W * s + self.A * c).sum(axis=1)
                 + self.k * np.sin(x) + B * self.moment * np.sin(phi - beta))
            g = g[free]
            if np.max(np.abs(g)) < 1e-9:
                return phi
            diagonal = (-P.sum(axis=1) + 2 * self.k * np.cos(x)
                        + B * self.moment * np.cos(phi - beta))
            H = (P + np.diag(diagonal))[np.ix_(free, free)]
            lam, V = np.linalg.eigh(H)
            step = -V @ ((V.T @ g) / np.maximum(np.abs(lam), 1e-5))
            phi[free] += step * min(1.0, 0.2 / np.max(np.abs(step)))
        raise RuntimeError("relaxation did not converge")


def neel(phi):
    return 0.5 * (np.cos(phi[1]) - np.cos(phi[2]))


def canted(phi):
    return 0.5 * (np.sin(phi[1]) + np.sin(phi[2]))


def loop(model, beta, b_max=0.1, points=801, free=None, start=None):
    """Return centre, half-width, zero-field states and least l.n."""
    phi = model.start.copy() if start is None else start.copy()
    phi[0] = beta
    crossings, remanent, least = [], [], 1.0
    for sign in (1, -1):
        fields = sign * np.linspace(b_max, -b_max, points)
        m = np.empty(points)
        for i, B in enumerate(fields):
            phi[0] += 1e-3          # lets an unstable state leave its saddle
            phi = model.relax(phi, B, beta, free)
            m[i] = np.cos(phi[0] - beta)
            least = min(least, neel(phi))
            if i == points // 2:
                remanent.append(phi.copy())
        i = int(np.argmax(sign * m < 0))
        assert i > 0, "no reversal inside the field range"
        crossings.append(fields[i-1] - m[i-1] * (fields[i] - fields[i-1])
                         / (m[i] - m[i-1]))
    down, up = crossings
    return (up + down) / 2, (up - down) / 2, remanent, least


# Three-dimensional minimisation on the branch with l along +n
def minimum_3d(m, j1, j2, k_afm):
    def energy(x):
        a = x[:3] / np.linalg.norm(x[:3])
        b = x[3:] / np.linalg.norm(x[3:])
        return (J_A * a @ b - j1 * m @ a - j2 * m @ b
                - k_afm * (a[0]**2 + b[0]**2))
    x0 = np.array([1.0, 0.01, 0.02, -1.0, 0.02, -0.01])
    res = minimize(energy, x0, method="BFGS", options={"gtol": 1e-5})
    a = res.x[:3] / np.linalg.norm(res.x[:3])
    b = res.x[3:] / np.linalg.norm(res.x[3:])
    assert a[0] - b[0] > 0
    return res.fun


rng = np.random.default_rng(4)
error_3d, odd_strong, odd_control = 0.0, 0.0, 0.0
for _ in range(8):
    m = rng.normal(size=3)
    m /= np.linalg.norm(m)
    cos2 = 2 * m[0]**2 - 1
    reduced = (K - kappa) / 2 - 0.5 * np.sqrt(
        K**2 + kappa**2 - 2 * K * kappa * cos2)
    for sign in (1, -1):
        e = minimum_3d(m, sign * J_I, sign * J_I, K_A) + J_A + 2 * K_A
        error_3d = max(error_3d, abs(e - reduced))
    odd_strong = max(odd_strong, abs(minimum_3d(m, 60, 60, 40)
                                     - minimum_3d(-m, 60, 60, 40)))
    odd_control = max(odd_control, abs(minimum_3d(m, 61, 59, 40)
                                       - minimum_3d(-m, 61, 59, 40)))
assert error_3d < 1e-3 * kappa
assert odd_strong < 1e-5            # finite-difference gradient accuracy
assert odd_control > 0.1

# Main loop, field perpendicular to n
y = np.pi / 2
grid = 0.2 / 800
pair = Spins()
shift, Bc, states, least_l = loop(pair, y)
Bc_formula = 2 / mu * (K_F + kappa * K / (K + kappa))
assert abs(shift) < grid / 2
assert abs(Bc - Bc_formula) < grid
v_down, v_up = canted(states[0]), canted(states[1])
v_formula = J_I / (2 * (J_A + K_A))
assert abs(v_down - v_formula) < 1e-5 and abs(v_up + v_formula) < 1e-5
assert least_l > 0.99

# Same FM without interface coupling
bare_shift, bare_Bc, _, _ = loop(Spins(coupling=0.0), y, 0.002, 401)
assert abs(bare_Bc - 2 * K_F / mu) < 2e-5 and Bc > 10 * bare_Bc

# The canted AFM spins artificially frozen
frozen_shift, frozen_Bc, _, _ = loop(pair, y, free=[0], start=states[0])
assert abs(frozen_shift + 2 * kappa / mu) < grid

# Field along n: no coercivity if the FM axis is perpendicular to n
hard_shift, hard_Bc, _, _ = loop(pair, 0.0)
assert abs(hard_shift) < 1e-5 and abs(hard_Bc) < 1e-5

# FM easy axis along n: the interface lowers coercivity
K_strong = 0.3
parallel_shift, parallel_Bc, _, _ = loop(
    Spins(k_fm=K_strong, fm_axis=0.0), 0.0, 0.2, 801)
parallel_formula = 2 / mu * (K_strong - kappa * K / (K - kappa))
parallel_bare = 2 * K_strong / mu
assert abs(parallel_Bc - parallel_formula) < 2 * grid
assert abs(parallel_shift) < grid and parallel_Bc < parallel_bare

# Two terms that break sublattice interchange
delta, dm = 0.05, 0.5
imbalance_shift, _, _, _ = loop(Spins(delta=delta), 0.0)
imbalance_formula = -delta / mu * K / (K + kappa)
assert abs(imbalance_shift - imbalance_formula) < 1e-4
dm_shift, dm_Bc, _, _ = loop(Spins(dm=dm), y)
dm_formula = J_I * dm / (J_A + K_A) / mu * (K / (K + kappa))**2
assert abs(dm_shift - dm_formula) < grid

# Layered AFM: canting stiffness, twist spring, and full loop
film = Spins(n_layers=layers, k_afm=k_layer, afm_mu=afm_moment * mu_B)
afm_only = np.arange(1, 1 + 2 * layers)
along, across = film.start.copy(), film.start.copy()
across[0] = y
along = film.relax(along, free=afm_only)
across = film.relax(across, free=afm_only)
kappa_direct = film.energy(along) - film.energy(across) - K_F
neighbours = np.full(layers, 2.0)
neighbours[[0, -1]] = 1.0
off = np.diag(np.ones(layers - 1), 1)
off = off + off.T
Q = np.diag(2 * (J_A + k_layer) + J_layer * neighbours) + J_layer * off
T = np.diag(2 * k_layer + J_layer * neighbours) - J_layer * off
kappa_film = J_I**2 * np.linalg.inv(Q)[0, 0]
K_spring = 1 / np.linalg.inv(T)[0, 0]
assert abs(kappa_direct / kappa_film - 1) < 2e-3   # quartic canting terms
film_shift, film_Bc, _, film_l = loop(film, y, 0.06, 241)
film_formula = 2 / mu * (K_F + kappa_film * K_spring
                         / (kappa_film + K_spring))
film_rigid = 2 / mu * (K_F + kappa_film * K / (kappa_film + K))
assert abs(film_shift) < 2.5e-4 and film_l > 0.99
assert abs(film_Bc - film_formula) < 5e-4          # field grid and AFM Zeeman

# Thermal barrier, with the AFM relaxed at every FM angle.
# K and kappa keep their zero-temperature values; at 300 K they would be smaller,
# so the AFM barrier ratio does not show that a grain keeps its state.
B_K = 2 * (K_F + kappa) / mu
B_test = -0.5 * B_K
path, phi = [], pair.start.copy()
for angle in np.linspace(y, -y, 181):
    phi[0] = angle
    phi = pair.relax(phi, B_test, y, free=[1, 2])
    path.append(pair.energy(phi, B_test, y))
barrier_half = max(path) - path[0]
barrier_formula = (K_F + kappa) * (1 - abs(B_test) / B_K)**2
assert abs(barrier_half / barrier_formula - 1) < 0.05   # Neel-vector tilt
kT = const.k * temperature / meV
region, grain = 50.0, 10.0          # diameters, nm
attempt, wait = 1e9, 1.0            # 1/s, s
fm_barrier = (K_F + kappa) * np.pi * region**2 / 4 / cell_area
afm_barrier = K * np.pi * grain**2 / 4 / cell_area
log_factor = np.log(attempt * wait)
assert fm_barrier > kT * log_factor
B_thermal = B_K * (1 - np.sqrt(kT * log_factor / fm_barrier))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("AFM pair exchange J_A", J_A, "meV", 1)
show("interface coupling J_I per spin", J_I, "meV", 1)
show("column anisotropy K_A per interface spin", K_A, "meV", 2)
show("Neel-vector anisotropy K per cell", K, "meV", 2)
show("FM anisotropy K_F per cell", K_F, "meV", 4)
show("cell area", cell_area, "nm^2", 2)
show("FM thickness", fm_thickness, "nm", 1)
show("FM magnetisation", M_s / 1e3, "kA/m", 0)
show("FM moment per cell", mu, "meV/T", 4)
show("kappa", kappa, "meV per cell", 5)
show("kappa per area", kappa * meV / (cell_area * 1e-18) * 1e3, "mJ/m^2")
show("canting angle", np.degrees(np.arcsin(v_formula)), "degrees", 3)
print(f"largest 3D energy error: {error_3d:.1e} meV")
print(f"strong canting, energy odd in m: {odd_strong:.1e} meV")
show("same with unequal couplings 61 and 59 meV", odd_control, "meV")
show("main loop shift", abs(shift) * 1e3, "mT (magnitude)", 3)
show("main coercive field, loop", Bc * 1e3, "mT", 2)
show("main coercive field, formula", Bc_formula * 1e3, "mT", 2)
show("uncoupled coercive field, loop", bare_Bc * 1e3, "mT", 3)
show("canted v at zero field, descending", v_down, "", 5)
show("canted v at zero field, ascending", v_up, "", 5)
show("least l.n in main loop", least_l, "", 5)
show("shift if canted spins were frozen", frozen_shift * 1e3, "mT", 2)
show("coercive field along n, main film", abs(hard_Bc) * 1e3, "mT", 3)
show("FM anisotropy in parallel-axis case", K_strong, "meV", 2)
show("parallel-axis coercive field, uncoupled", parallel_bare*1e3, "mT", 2)
show("parallel-axis coercive field, coupled", parallel_Bc*1e3, "mT", 2)
show("coupling imbalance delta", delta, "meV", 3)
show("shift from imbalance, loop", imbalance_shift * 1e3, "mT", 2)
show("shift from imbalance, formula", imbalance_formula * 1e3, "mT", 2)
show("antisymmetric exchange D", dm, "meV", 2)
show("shift from D, loop", dm_shift * 1e3, "mT", 2)
show("shift from D, formula", dm_formula * 1e3, "mT", 2)
print(f"AFM film: {layers} layers, {layers * spacing:.1f} nm")
show("AFM interlayer bond", J_layer, "meV", 1)
show("AFM anisotropy per spin", k_layer, "meV", 3)
show("film kappa, direct minimisation", kappa_direct, "meV", 5)
show("film kappa, canting matrix", kappa_film, "meV", 5)
show("film twist spring K_s", K_spring, "meV", 3)
show("film coercive field, rigid l formula", film_rigid * 1e3, "mT", 2)
show("film coercive field, twist formula", film_formula * 1e3, "mT", 2)
show("film coercive field, loop", film_Bc * 1e3, "mT", 2)
show("film loop shift", abs(film_shift) * 1e3, "mT (magnitude)", 3)
show("barrier at half B_K, direct", barrier_half, "meV per cell", 5)
show("barrier at half B_K, formula", barrier_formula, "meV per cell", 5)
show("temperature", temperature, "K", 0)
show("thermal energy", kT, "meV", 2)
print(f"attempt rate {attempt:.0e} 1/s, waiting time {wait:.0f} s")
show("FM switching-region diameter", region, "nm", 0)
show("FM region barrier (zero-temperature kappa) / thermal energy", fm_barrier / kT, "", 1)
show("thermally reduced coercive field (zero-temperature kappa)", B_thermal * 1e3, "mT", 1)
show("AFM grain diameter", grain, "nm", 0)
show("AFM grain barrier (zero-temperature K) / thermal energy", afm_barrier / kT, "", 1)
show("AFM moment per spin", afm_moment, "Bohr magnetons", 1)
show("AFM Zeeman energy at B_c / J_I", afm_moment*mu_B*Bc/J_I*100, "%", 3)
show("FM demagnetising field", const.mu_0 * M_s * 1e3, "mT", 0)
print("all assertions hold")
```

Output:

```
AFM pair exchange J_A: 80.0 meV
interface coupling J_I per spin: 4.0 meV
column anisotropy K_A per interface spin: 1.50 meV
Neel-vector anisotropy K per cell: 3.00 meV
FM anisotropy K_F per cell: 0.0010 meV
cell area: 0.14 nm^2
FM thickness: 5.0 nm
FM magnetisation: 800 kA/m
FM moment per cell: 3.4952 meV/T
kappa: 0.09816 meV per cell
kappa per area: 0.1123 mJ/m^2
canting angle: 1.406 degrees
largest 3D energy error: 4.9e-07 meV
strong canting, energy odd in m: 3.4e-13 meV
same with unequal couplings 61 and 59 meV: 3.2048 meV
main loop shift: 0.000 mT (magnitude)
main coercive field, loop: 54.87 mT
main coercive field, formula: 54.96 mT
uncoupled coercive field, loop: 0.575 mT
canted v at zero field, descending: 0.02454
canted v at zero field, ascending: -0.02454
least l.n in main loop: 0.99970
shift if canted spins were frozen: -56.12 mT
coercive field along n, main film: 0.000 mT
FM anisotropy in parallel-axis case: 0.30 meV
parallel-axis coercive field, uncoupled: 171.66 mT
parallel-axis coercive field, coupled: 113.75 mT
coupling imbalance delta: 0.050 meV
shift from imbalance, loop: -13.85 mT
shift from imbalance, formula: -13.85 mT
antisymmetric exchange D: 0.50 meV
shift from D, loop: 6.63 mT
shift from D, formula: 6.58 mT
AFM film: 30 layers, 6.0 nm
AFM interlayer bond: 20.0 meV
AFM anisotropy per spin: 0.050 meV
film kappa, direct minimisation: 0.08985 meV
film kappa, canting matrix: 0.08985 meV
film twist spring K_s: 1.422 meV
film coercive field, rigid l formula: 50.49 mT
film coercive field, twist formula: 48.93 mT
film coercive field, loop: 48.75 mT
film loop shift: 0.000 mT (magnitude)
barrier at half B_K, direct: 0.02418 meV per cell
barrier at half B_K, formula: 0.02479 meV per cell
temperature: 300 K
thermal energy: 25.85 meV
attempt rate 1e+09 1/s, waiting time 1 s
FM switching-region diameter: 50 nm
FM region barrier (zero-temperature kappa) / thermal energy: 53.8
thermally reduced coercive field (zero-temperature kappa): 21.5 mT
AFM grain diameter: 10 nm
AFM grain barrier (zero-temperature K) / thermal energy: 65.1
AFM moment per spin: 3.0 Bohr magnetons
AFM Zeeman energy at B_c / J_I: 0.238 %
FM demagnetising field: 1005 mT
all assertions hold
```
